# Debugging a numerical check: Placing a semilocal defect level in a hybrid band gap

```python
"""
Result under test: height of a charge transition level above the valence edge,
    x_hybrid = x_semilocal + d_level - d_edge,
where d_level and d_edge are shifts on one common electrostatic reference.
For d_level = 0, x_semilocal = 1.1 eV, d_edge = -0.9 eV this gives 2.0 eV.
The tests examine alignment, the extended-state limit, a compact real system,
host admixture, and the size of neglected effects. Energies are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc
from pyscf import gto, dft

x_semilocal = 1.1
d_edge = -0.9
gap_semilocal, gap_hybrid = 1.8, 3.4
x_hybrid = x_semilocal - d_edge
depth_from_conduction = gap_hybrid - x_hybrid

# --- Host band plus one defect orbital: total energies and alignment ---------
n_host = 200
hopping = 1.0


def host_matrix(shift, zero):
    h = np.diag(np.full(n_host, -2 * hopping + shift + zero))
    for i in range(n_host):
        j = (i + 1) % n_host
        h[i, j] = h[j, i] = hopping
    return h


def defect_matrix(shift, zero, coupling, site_energy):
    h = np.zeros((n_host + 1, n_host + 1))
    h[:n_host, :n_host] = host_matrix(shift, zero)
    h[n_host, n_host] = site_energy + zero
    h[0, n_host] = h[n_host, 0] = coupling
    return h


def transition_height(shift, coupling, site_energy, zero_bulk, zero_defect):
    """Return aligned and unaligned heights from total-energy differences."""
    edge = np.linalg.eigvalsh(host_matrix(shift, zero_bulk))[-1]
    levels = np.linalg.eigvalsh(
        defect_matrix(shift, zero_defect, coupling, site_energy))
    energy_neutral = levels.sum()
    energy_plus = levels[:-1].sum()
    unaligned = energy_neutral - energy_plus - edge
    return unaligned - (zero_defect - zero_bulk), unaligned


def host_weight(shift, coupling, site_energy):
    vectors = np.linalg.eigh(
        defect_matrix(shift, 0.0, coupling, site_energy))[1]
    return 1.0 - vectors[n_host, -1] ** 2


zero_bulk, zero_defect = 0.4, 0.7
nodes, weights = np.polynomial.legendre.leggauss(8)
model_rows = []
for coupling in (0.2, 0.6, 1.2):
    site_energy = brentq(
        lambda e: np.linalg.eigvalsh(
            defect_matrix(0.0, 0.0, coupling, e))[-1] - x_semilocal,
        -2.0, 1.2)
    start, _ = transition_height(
        0.0, coupling, site_energy, zero_bulk, zero_defect)
    final, unaligned = transition_height(
        d_edge, coupling, site_energy, zero_bulk, zero_defect)
    mean_weight = 0.5 * sum(
        w * host_weight(0.5 * d_edge * (1 + s), coupling, site_energy)
        for s, w in zip(nodes, weights))
    assert abs(start - x_semilocal) < 1e-7
    assert abs(final - (x_semilocal - d_edge * (1 - mean_weight))) < 1e-6
    model_rows.append((coupling, mean_weight, final, unaligned))
assert abs(model_rows[0][2] - x_hybrid) < 0.02
assert model_rows[0][2] > model_rows[1][2] > model_rows[2][2]

# --- Extended state: removal energy approaches the eigenvalue as 1/L ---------
repulsion = 2.0


def ring_ground_state(n_cells, n_electrons):
    """Self-consistent spinless ring, energy = band part + U/2 sum n_i^2."""
    size = 2 * n_cells
    h0 = np.diag(np.where(np.arange(size) % 2 == 0, -1.0, 1.0))
    for i in range(size):
        j = (i + 1) % size
        h0[i, j] = h0[j, i] = -1.0
    density = np.full(size, n_electrons / size)
    for _ in range(500):
        eps, vec = np.linalg.eigh(h0 + np.diag(repulsion * density))
        new = (vec[:, :n_electrons] ** 2).sum(axis=1)
        error = np.max(np.abs(new - density))
        if error < 1e-11:
            break
        density = density + 0.4 * (new - density)
    assert error < 1e-11
    occupied = vec[:, :n_electrons]
    energy = np.sum(occupied * (h0 @ occupied))
    energy += 0.5 * repulsion * np.sum(new ** 2)
    return energy, eps[n_electrons - 1]


ring_sizes = (20, 40, 80)
ring_gaps = []
for cells in ring_sizes:
    energy_full, top = ring_ground_state(cells, cells)
    energy_hole, _ = ring_ground_state(cells, cells - 1)
    ring_gaps.append(top - (energy_full - energy_hole))
assert abs(ring_gaps[0] / ring_gaps[1] - 2) < 0.1
assert abs(ring_gaps[1] / ring_gaps[2] - 2) < 0.1

# --- Compact real system: free Au atom, PBE against PBE0 --------------------
hartree_ev = const.physical_constants["Hartree energy in eV"][0]


def gold_removal(functional):
    def solver(charge, spin):
        mol = gto.M(atom="Au 0 0 0", basis="def2-tzvp", ecp="def2-tzvp",
                    charge=charge, spin=spin, verbose=0)
        mf = dft.UKS(mol)
        mf.xc = functional
        mf.conv_tol = 1e-8
        mf.max_cycle = 100
        return mol, mf

    _, cation = solver(1, 0)
    energy_cation = cation.kernel()
    assert cation.converged
    mol, atom = solver(0, 1)
    guess = []
    for spin in (0, 1):
        c = cation.mo_coeff[spin][:, :mol.nelec[spin]]
        guess.append(c @ c.T)
    energy_atom = atom.kernel(dm0=np.array(guess))
    assert atom.converged
    # Three s electrons outside the core identify the 5d10 6s1 state.
    density = np.asarray(atom.make_rdm1()).sum(axis=0)
    population = np.diag(density @ mol.intor("int1e_ovlp"))
    s_mask = np.array([lab[2].endswith("s")
                       for lab in mol.ao_labels(fmt=None)])
    assert abs(population[s_mask].sum() - 3) < 0.02
    highest = max(np.max(atom.mo_energy[s][atom.mo_occ[s] > 0])
                  for s in (0, 1))
    return ((energy_cation - energy_atom) * hartree_ev,
            highest * hartree_ev)


ip_pbe, eig_pbe = gold_removal("pbe")
ip_pbe0, eig_pbe0 = gold_removal("pbe0")
own_shift = -(ip_pbe0 - ip_pbe)
eig_shift = eig_pbe0 - eig_pbe
assert eig_shift < 0
assert abs(own_shift) < 0.5 * abs(eig_shift)

# --- Hole emission: quadrature with Fermi statistics against Boltzmann ------
temperature = 450.0
kt = const.k * temperature / const.e


def hole_integral(height):
    return quad(lambda u: np.sqrt(u) / (np.exp(u + height / kt) + 1),
                0, 60, epsabs=0, epsrel=1e-9, limit=200)[0]


emission_ratio = np.exp((x_hybrid - x_semilocal) / kt)
ratio_numeric = hole_integral(x_semilocal) / hole_integral(x_hybrid)
assert abs(ratio_numeric / emission_ratio - 1) < 1e-6

# --- Charged periodic cell: Ewald sum with neutralizing background ----------


def cubic_madelung(eta):
    grid = np.arange(-6, 7)
    points = np.array(np.meshgrid(grid, grid, grid)).reshape(3, -1).T
    r = np.sqrt((points ** 2).sum(axis=1))
    r = r[r > 0]
    g2 = (2 * np.pi * r) ** 2
    potential = np.sum(erfc(eta * r) / r)
    potential += np.sum(4 * np.pi / g2 * np.exp(-g2 / (4 * eta ** 2)))
    return -(potential - 2 * eta / np.sqrt(np.pi) - np.pi / eta ** 2)


madelung = cubic_madelung(2.0)
assert abs(madelung - cubic_madelung(3.0)) < 1e-8
coulomb_ev_nm = const.e / (4 * np.pi * const.epsilon_0) * 1e9
cell_nm = 1.3
eps_first, eps_second = 10.0, 9.0
image_first = madelung * coulomb_ev_nm / (2 * eps_first * cell_nm)
image_second = madelung * coulomb_ev_nm / (2 * eps_second * cell_nm)

# --- Lattice and temperature scales from rough input parameters -------------
linear_mismatch, gap_deformation = 0.01, -8.0
lattice_scale = abs(gap_deformation) * ((1 + linear_mismatch) ** 3 - 1)
varshni_a, varshni_b = 0.9e-3, 800.0
thermal_narrowing = varshni_a * temperature ** 2 / (temperature + varshni_b)

# --- Field effects on emission to the conduction band ----------------------
field_mv_cm = 1.0
field_v_m = field_mv_cm * 1e8
field_ev_nm = field_v_m * 1e-9
coulomb_screened = coulomb_ev_nm / eps_second
pf_lowering = 2 * np.sqrt(coulomb_screened * field_ev_nm)
barrier = minimize_scalar(
    lambda r: coulomb_screened / r + field_ev_nm * r,
    bounds=(0.05, 20), method="bounded", options={"xatol": 1e-9})
assert abs(barrier.fun - pf_lowering) < 1e-8

mass_ratio = 0.2
mass = mass_ratio * const.m_e
depth_joule = depth_from_conduction * const.e
tunnel_exponent = (4 * np.sqrt(2 * mass) * depth_joule ** 1.5
                   / (3 * const.hbar * const.e * field_v_m))
tunnel_nm = depth_from_conduction / field_ev_nm
wkb = quad(lambda x: 2 * np.sqrt(max(
    0.0, 2 * mass * const.e * (depth_from_conduction - field_ev_nm * x)))
    / const.hbar * 1e-9, 0, tunnel_nm)[0]
assert abs(wkb / tunnel_exponent - 1) < 1e-6
thermal_exponent = depth_from_conduction / kt

# --- Results -----------------------------------------------------------------
print(f"semilocal level above valence edge: {x_semilocal:.1f} eV")
print(f"hybrid shift of valence edge: {d_edge:.1f} eV")
print(f"hybrid level above valence edge: {x_hybrid:.1f} eV")
print(f"semilocal gap, hybrid gap: {gap_semilocal:.1f}, {gap_hybrid:.1f} eV")
print(f"hybrid depth below conduction edge: {depth_from_conduction:.1f} eV")
print(f"model potential zeros, bulk and defect: "
      f"{zero_bulk:.1f}, {zero_defect:.1f} eV")
for c, w, aligned, raw in model_rows:
    print(f"coupling {c:.1f} eV: mean host weight {w:.4f}, "
          f"height {aligned:.3f} eV, unaligned {raw:.3f} eV")
for cells, difference in zip(ring_sizes, ring_gaps):
    print(f"ring {cells} cells: eigenvalue minus removal-energy level "
          f"{difference:.5f} (hopping units)")
print(f"Au removal energy, PBE and PBE0: {ip_pbe:.3f}, {ip_pbe0:.3f} eV")
print(f"Au highest eigenvalue, PBE and PBE0: "
      f"{eig_pbe:.3f}, {eig_pbe0:.3f} eV")
print(f"Au shift of total-energy level: {own_shift:.3f} eV")
print(f"Au shift of highest eigenvalue: {eig_shift:.3f} eV")
print(f"height if defect had the Au level shift: "
      f"{x_hybrid + own_shift:.2f} eV")
print(f"temperature: {temperature:.0f} K; kT: {kt:.5f} eV")
print(f"hole-emission Boltzmann reduction factor: {emission_ratio:.2e}")
print(f"cubic Madelung constant: {madelung:.4f}")
print(f"charged cell edge: {cell_nm:.1f} nm")
print(f"image energy at dielectric constant {eps_first:.0f}: "
      f"{image_first:.3f} eV")
print(f"image energy at dielectric constant {eps_second:.0f}: "
      f"{image_second:.3f} eV")
print(f"image-energy difference: {image_second - image_first:.3f} eV")
print(f"rough linear lattice mismatch: {100 * linear_mismatch:.0f} percent")
print(f"rough gap deformation potential: {gap_deformation:.0f} eV")
print(f"gap-change scale from lattice mismatch: {lattice_scale:.2f} eV")
print(f"rough Varshni parameters: {varshni_a * 1e3:.1f} meV/K, "
      f"{varshni_b:.0f} K")
print(f"gap narrowing from 0 K to {temperature:.0f} K: "
      f"{thermal_narrowing:.2f} eV")
print(f"field: {field_mv_cm:.1f} MV/cm")
print(f"Poole-Frenkel lowering: {pf_lowering:.2f} eV")
print(f"electron mass ratio: {mass_ratio:.1f}")
print(f"triangular tunnelling distance: {tunnel_nm:.1f} nm")
print(f"tunnelling exponent: {tunnel_exponent:.1f}")
print(f"zero-field thermal exponent: {thermal_exponent:.1f}")
print("checks complete")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 111, in <module>
    energy_hole, _ = ring_ground_state(cells, cells - 1)
                     ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 100, in ring_ground_state
    assert error < 1e-11
           ^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The ring with one hole did not reach self-consistency. The hole's density responds more strongly as the ring grows, because neighbouring band-edge states close up as 1/L², so with a mixing step of 0.4 a tiny rounding disturbance can be overcorrected and grow from one iteration to the next. The mixing step is now 0.1 and the iteration limit 1000; the energy functional, the tested quantities and all tolerances are unchanged.

Diff:

```diff
@@ -81,4 +81,7 @@
 # --- Extended state: removal energy approaches the eigenvalue as 1/L ---------
 repulsion = 2.0
+# A band-edge hole responds strongly to long-wave potentials in a long ring,
+# so the density must be mixed in small steps.
+mixing = 0.1
 
 
@@ -91,5 +94,5 @@
         h0[i, j] = h0[j, i] = -1.0
     density = np.full(size, n_electrons / size)
-    for _ in range(500):
+    for _ in range(1000):
         eps, vec = np.linalg.eigh(h0 + np.diag(repulsion * density))
         new = (vec[:, :n_electrons] ** 2).sum(axis=1)
@@ -97,5 +100,5 @@
         if error < 1e-11:
             break
-        density = density + 0.4 * (new - density)
+        density = density + mixing * (new - density)
     assert error < 1e-11
     occupied = vec[:, :n_electrons]
```

The mended program passes:

```
semilocal level above valence edge: 1.1 eV
hybrid shift of valence edge: -0.9 eV
hybrid level above valence edge: 2.0 eV
semilocal gap, hybrid gap: 1.8, 3.4 eV
hybrid depth below conduction edge: 1.4 eV
model potential zeros, bulk and defect: 0.4, 0.7 eV
coupling 0.2 eV: mean host weight 0.0059, height 1.995 eV, unaligned 2.295 eV
coupling 0.6 eV: mean host weight 0.0516, height 1.954 eV, unaligned 2.254 eV
coupling 1.2 eV: mean host weight 0.1861, height 1.832 eV, unaligned 2.132 eV
ring 20 cells: eigenvalue minus removal-energy level 0.04156 (hopping units)
ring 40 cells: eigenvalue minus removal-energy level 0.02076 (hopping units)
ring 80 cells: eigenvalue minus removal-energy level 0.01038 (hopping units)
Au removal energy, PBE and PBE0: 9.529, 9.214 eV
Au highest eigenvalue, PBE and PBE0: -6.014, -6.691 eV
Au shift of total-energy level: 0.314 eV
Au shift of highest eigenvalue: -0.676 eV
height if defect had the Au level shift: 2.31 eV
temperature: 450 K; kT: 0.03878 eV
hole-emission Boltzmann reduction factor: 1.20e+10
cubic Madelung constant: 2.8373
charged cell edge: 1.3 nm
image energy at dielectric constant 10: 0.157 eV
image energy at dielectric constant 9: 0.175 eV
image-energy difference: 0.017 eV
rough linear lattice mismatch: 1 percent
rough gap deformation potential: -8 eV
gap-change scale from lattice mismatch: 0.24 eV
rough Varshni parameters: 0.9 meV/K, 800 K
gap narrowing from 0 K to 450 K: 0.15 eV
field: 1.0 MV/cm
Poole-Frenkel lowering: 0.25 eV
electron mass ratio: 0.2
triangular tunnelling distance: 14.0 nm
tunnelling exponent: 50.6
zero-field thermal exponent: 36.1
checks complete
```
